# Voltage Offsets and the Extrapolation of Oxide Lifetime Laws

**Question.** An oxide is stressed to breakdown at high gate voltages, and its life at a low gate voltage is projected from a fitted law. Breakdown depends on the voltage across the oxide, which differs from the gate voltage by a constant that is not known. Why does this do no harm when the law is exponential, yet falsify the projection when it is a power law or a reciprocal law?

**Answer.** Plotting against gate voltage slides the data along the voltage axis. An exponential has no preferred origin: sliding it sideways is the same as multiplying it by a constant, and the fitted prefactor takes up that constant. A power law and a reciprocal law are tied to the point of zero oxide voltage. Slid sideways, they no longer have the form that is fitted. The fit hides the mismatch inside the stress window and releases it outside.

### Where the offset comes from

Let \(V\) be the gate voltage and \(W\) the whole potential drop across the oxide, both positive. Take a metal gate of work function \(\Phi\) on an n-type semiconductor of electron affinity \(\chi\), with no interface dipole. For electrons, the vacuum level just outside the semiconductor is \(E_{C,s}+\chi\), where \(E_{C,s}\) is the conduction-band edge at the surface. Just outside the gate it is \(E_{F,g}+\Phi\). Their difference is \(qW\), while the Fermi levels differ by \(E_F-E_{F,g}=qV\). Subtraction gives

\[
\delta\equiv V-W=\frac{\Phi-\chi+(E_F-E_{C,s})}{q}.
\]

The first part is a constant of the materials. The last term varies slowly with bias; it is first taken as constant and examined later.

Let stress be applied at \(V_1<V_2\) and let the use voltage be \(V_u<V_1\), with \(W_i=V_i-\delta>0\). The temperature is the same throughout. Define the bias of the projection as

\[
D=\ln t_{\rm true}(V_u)-\ln t_{\rm projected}(V_u).
\]

Positive \(D\) means that the projected life is too short.

### The exponential law

If \(\ln t=a-\gamma W\), then

\[
\ln t=a-\gamma(V-\delta)=(a+\gamma\delta)-\gamma V .
\]

This is a straight line in \(V\) with the true slope. The fit finds the intercept \(a+\gamma\delta\) without needing its two parts, so \(D=0\) for every \(\delta\).

The use condition must also be a gate voltage. If a required oxide voltage \(w\) is inserted into the line fitted in \(V\), the result is \(a+\gamma\delta-\gamma w\), whereas the true value is \(a-\gamma w\). For \(\delta>0\) the projected life is then too long by the factor \(e^{\gamma\delta}\).

### The power law

Let \(\ln t=a-n\ln W\). The fit uses \(X=\ln V\) as abscissa. Since \(d/dX=V\,d/dV\),

\[
\frac{d\ln t}{dX}=-\frac{nV}{V-\delta},\qquad
\frac{d^2\ln t}{dX^2}=\frac{n\delta V}{(V-\delta)^2}.
\]

For \(\delta>0\) the true curve is convex. A line through two of its points lies above it between them and below it outside, so the projected life is too short. For \(\delta<0\) the curve is concave and the projected life is too long.

The line through the two stress points has the apparent exponent

\[
n_a=n\,\frac{\ln(W_2/W_1)}{\ln(V_2/V_1)} .
\]

From \(V_1\) down to \(V_u\), the true \(\ln t\) rises by \(n\ln(W_1/W_u)\), and the fitted line by \(n_a\ln(V_1/V_u)\). Both start from the same point, hence

\[
D_{\rm pow}=n\left[\ln\frac{W_1}{W_u}-\ln\frac{V_1}{V_u}\,\frac{\ln(W_2/W_1)}{\ln(V_2/V_1)}\right].
\]

### The reciprocal law

Let \(\ln t=a+G/W\), fitted against \(1/V\). Because \(W_1-W_2=V_1-V_2\), the apparent constant is

\[
G_a=G\,\frac{1/W_2-1/W_1}{1/V_2-1/V_1}=G\,\frac{V_1V_2}{W_1W_2}.
\]

By the same algebra, the chord of the true curve from \(V_1\) to \(V_u\) has slope \(GV_1V_u/(W_1W_u)\). The bias is the difference of the two slopes times the distance \(1/V_u-1/V_1\):

\[
D_{\rm rec}=\frac{V_1-V_u}{V_uV_1}\,\frac{GV_1}{W_1}\left(\frac{V_u}{W_u}-\frac{V_2}{W_2}\right).
\]

The bracket equals

\[
\frac{V_u(V_2-\delta)-V_2(V_u-\delta)}{W_uW_2}=\frac{\delta(V_2-V_u)}{W_uW_2},
\]

so that

\[
D_{\rm rec}=\frac{G\,\delta\,(V_1-V_u)(V_2-V_u)}{V_u\,W_u\,W_1W_2}.
\]

Every factor except \(\delta\) is positive, so the bias again has the sign of \(\delta\). As \(W_u\to0\), it diverges as \(1/W_u\); the power-law bias diverges only logarithmically.

More stress voltages do not change the sign. A least-squares line leaves residuals \(r_i\) with \(\sum r_i=0\) and \(\sum x_ir_i=0\), where \(x\) is the abscissa. If they changed sign only once, at \(x_*\), all terms of \(\sum(x_i-x_*)r_i\) would have one sign and the sum could not vanish. They therefore change sign at least twice. A strictly convex curve meets a line at most twice, so both crossings lie inside the data and the curve is above the line everywhere outside.

### What sets the size

Let the stress window shrink to one voltage \(\bar V\), where the fit becomes a tangent, and keep first order in \(\delta\). With \(r=\bar V/V_u\), the power-law bias becomes

\[
D_{\rm pow}\approx n\left[\frac{\delta}{V_u}-\frac{\delta}{\bar V}-\frac{\delta}{\bar V}\ln r\right]
=\frac{n\delta}{\bar V}\,(r-1-\ln r).
\]

The reciprocal formula gives \((G\delta/\bar V^2)(r-1)^2\). Compare laws with the same slope \(\gamma\) at the stress voltage, so that \(n\approx\gamma\bar V\) and \(G\approx\gamma\bar V^2\):

\[
D_{\rm pow}\approx\gamma\delta\,(r-1-\ln r),\qquad D_{\rm rec}\approx\gamma\delta\,(r-1)^2 .
\]

The scale is \(\gamma\delta\), not \(\delta/\bar V\). An offset that is a small part of the stress voltage can still matter if life is steep in voltage. For a short extrapolation, \(r-1-\ln r\approx(r-1)^2/2\), and the reciprocal law has twice the bias of the power law. For longer ones the ratio grows, because \(r-1-\ln r\) rises only linearly at large \(r\).

### Is the exponential unique?

Suppose first that the slope parameter is known and only the prefactor is fitted, at \(V_1\). With \(L(W)=\ln t\), immunity requires \(L(V_u-\delta)-L(V_1-\delta)\) to be independent of \(\delta\). Differentiation gives \(L'(V_u-\delta)=L'(V_1-\delta)\) for all pairs of voltages. Thus \(L'\) is constant, and the exponential law is the only smooth one that survives.

If the slope is refitted, the condition is weaker. For a law \(\ln t=a+b\,g(W)\), the shifted function may be any linear function of the old one:

\[
g(V-\delta)=\alpha(\delta)+\beta(\delta)\,g(V).
\]

Differentiate with respect to \(V\), then with respect to \(\delta\) at \(\delta=0\). The result is \(-g''=\beta'(0)\,g'\), so \(g'\) is a constant or an exponential. Besides the ordinary exponential law, \(\ln t=a+b\,e^{kW}\) with fixed \(k\) is therefore immune too: the shift multiplies \(b\) by \(e^{-k\delta}\), and the fit absorbs it.

### A worked case: 50 nm of oxide on silicon carbide

Consider a metal-gate capacitor on n-type 4H-SiC in accumulation at 150 °C. It is stressed at 42 and 48 V and projected to 20 V. With \(\delta=1.8\) V, the oxide voltages are 40.2, 46.2 and 18.2 V. All three laws are given a life of 1000 s and a slope \(\gamma=0.80\) V\(^{-1}\) at the mid-window oxide voltage of 43.2 V. This fixes \(n=0.80\times43.2=34.56\) and \(G=0.80\times43.2^2=1493\) V.

For the power law,

\[
D_{\rm pow}=34.56\left[\ln\frac{40.2}{18.2}-\ln\frac{42}{20}\,\frac{\ln(46.2/40.2)}{\ln(48/42)}\right]=0.674,
\]

and for the reciprocal law,

\[
D_{\rm rec}=\frac{1493\times1.8\times22\times28}{20\times18.2\times40.2\times46.2}=2.449 .
\]

The true lives are 1.96 and 11.6 times the projected ones. The exponential law has no bias. Seven equally spaced stress voltages in the same window give 0.676 and 2.453, so a denser window does not help.

The fit partly compensates for the offset by raising the apparent parameters, to \(n_a=36.0\) and \(G_a=1621\) V. If the true \(n\) or \(G\) is instead imposed and only the life at 42 V is fitted, this help is lost:

\[
34.56\left[\ln\frac{40.2}{18.2}-\ln\frac{42}{20}\right]=1.75,
\]
\[
1493\left[\frac1{18.2}-\frac1{40.2}-\frac1{20}+\frac1{42}\right]=5.79 .
\]

The life factors are now 5.7 and 327. A correct parameter used with the wrong voltage does worse here than a fitted one.

For the exponential law, taking 20 V as an oxide voltage while using the line fitted in gate voltage gives an error \(\gamma\delta=1.44\), a life 4.2 times too long.

### Why the stress data give no warning

The formulas for \(D\) also hold inside the window. At 45 V, the true curve lies below the fitted line by 0.0033 in \(\ln t\) for the power law and 0.0067 for the reciprocal law.

Compare this with Weibull scatter of shape \(\beta_W\) and scale \(\tau\). The variable \(u=(t/\tau)^{\beta_W}\) has a unit exponential distribution, with moments \(\langle u^s\rangle=\Gamma(1+s)\). The variance of \(\ln u\) is the second derivative of \(\ln\Gamma(1+s)\) at \(s=0\), which is \(\pi^2/6\). The mean of \(\ln t\) over \(N\) samples thus has the standard deviation \(\pi/(\beta_W\sqrt{6N})\). For \(\beta_W=5\) and \(N=20\) this is 0.057, far above the curvature to be detected.

Extrapolation also magnifies scatter. The projected value is \((1-s)y_1+sy_2\), where \(y_1,y_2\) are the mean log lives and \(s=[g(V_u)-g(V_1)]/[g(V_2)-g(V_1)]\). Its standard deviation is \(0.057\sqrt{(1-s)^2+s^2}\). For the exponential, \(s=-22/6\) and the result is 0.34; for the power and reciprocal laws it is 0.49 and 0.76. The power-law bias is comparable with this scatter, and the reciprocal bias is about three times as large. More samples reduce the scatter but leave the bias.

### When the offset is not constant

In accumulation, \(E_F-E_{C,s}\) grows with the oxide field. To estimate it, put the electrons in one subband with the trial function \(\psi\propto z\,e^{-bz/2}\), where \(z\) is the distance from the interface. Let \(F\) be the surface field in the semiconductor, produced wholly by these electrons, and \(m_z\) their mass normal to the surface. The kinetic energy is \(T=\hbar^2b^2/8m_z\). The fraction of electrons beyond \(z\) is \(P=e^{-bz}(1+bz+b^2z^2/2)\), and the local field is \(FP\). The mean potential energy is therefore

\[
U=qF\int_0^\infty P^2\,dz=\frac{33\,qF}{16\,b}.
\]

The total energy per electron is \(T+U/2\), since each interaction counts once. Its minimum lies at \(b^3=33m_zqF/8\hbar^2\), where \(U=4T\). The subband energy is then

\[
E_0=T+U=\frac58\left(\frac{33}{8}\right)^{2/3}\left(\frac{\hbar^2}{m_z}\right)^{1/3}(qF)^{2/3}.
\]

The numerical factor is 1.608; a finite-difference solution of the same Hartree problem gives 1.584. With sheet density \(n_s=\epsilon_{\rm ox}W/(qt_{\rm ox})\) and a two-dimensional density of states \(g_2\), filling the subband gives

\[
E_F-E_{C,s}=E_0+k_BT_{\!L}\ln\!\left(e^{n_s/(g_2k_BT_{\!L})}-1\right),
\]

where \(T_{\!L}\) is the temperature. The rough inputs are \(\Phi=5.1\) eV, \(\chi=3.7\) eV, permittivities 3.9 and 9.7, three valleys, and masses of 0.33 (normal) and 0.42 (in-plane) electron masses. Solving \(W+\delta(W)=V\) numerically gives \(\delta=1.65\) V at use and 1.90 V at mid-window. Exchange, higher subbands and penetration into the oxide are left out. The higher subbands hold about a tenth of the electrons; a self-consistent solution that includes them lowers \(\delta\) by about 0.01 V and changes the biases given next by up to about 0.01.

This drift of 0.25 V does little harm to the refitted exponential. If \(\delta=\delta_0+\kappa V\), then

\[
\ln t=a+\gamma\delta_0-\gamma(1-\kappa)V,
\]

which is still a straight line. Only the curvature of \(\delta(V)\) remains, and the computed bias is \(-0.027\). With the same varying offset, the power and reciprocal laws have biases of 0.50 and 1.88. They are smaller than before partly because \(W=(1-\kappa)[V-\delta_0/(1-\kappa)]\): the fit absorbs the scale factor, and the remaining shift is less than 1.8 V.

Charge trapped during stress can be more serious. Let a sheet of \(N_t\) electrons per area lie at distance \(x\) from the cathode. The fields on its two sides obey \(F_cx+F_a(t_{\rm ox}-x)=W\) and \(F_a-F_c=qN_t/\epsilon_{\rm ox}\). Eliminating \(F_a\) gives

\[
F_ct_{\rm ox}=W-\frac{qN_t(t_{\rm ox}-x)}{\epsilon_{\rm ox}} .
\]

If the cathode field controls life, the sheet acts as an extra offset. For \(5\times10^{11}\) cm\(^{-2}\) at 5 nm it is 1.044 V. Present at both stress voltages but absent at use, it gives the exponential law a bias of \(-0.80\times1.044=-0.835\): the true life is 0.43 of the projected one. An offset that is the same at all stress points is therefore not enough for the cancellation: it must also keep that value at the use voltage.

Such a difference can arise because the tunnelling current depends strongly on field. For a triangular barrier of height \(\phi\) and oxide mass \(m_{\rm ox}\), the WKB exponent at oxide field \(F_{\rm ox}\) is

\[
B=2\int\kappa_t\,dz=\frac{4\sqrt{2m_{\rm ox}}\,\phi^{3/2}}{3\hbar qF_{\rm ox}},
\]

with \(\kappa_t\) the decay constant in the barrier. Take \(\phi=2.7\) eV as an effective height, not lowered further by the subband energy, and \(m_{\rm ox}=0.42\) electron masses. Then \(B=22.7\) at mid-window. It scales as \(1/F_{\rm ox}\) and reaches about 54 at use. For cold electrons, the current there would be weaker by about 14 orders of magnitude. At 150 °C, thermally excited electrons meet a thinner and lower barrier, which helps the current more at use than at stress. Summing the WKB transmission over the thermal distribution reduces the difference to between 12 and 13 orders, depending on how the electron supply is modelled. The life at use is also longer, by nearly 9 orders for the exponential law, so the charge injected over a whole life falls by only three to four orders. With the longer lives of the other two laws it does not fall: it is about equal for the power law and about 8 orders larger for the reciprocal law. Whether the traps then stay empty depends on how readily they capture and release electrons. No trapped charge at use is thus a limiting case.

### Beside real devices

The oxide thickness and the use field of 3.6 MV/cm are in the rough range of silicon carbide power transistors, and 8.6 MV/cm is a plausible accelerated stress. The slope, the Weibull shape and the equal lives at mid-window are round model choices. Real oxides break the assumption of fixed charge, with the effect just estimated for one sheet density. Near the top of the window, 9.2 MV/cm, impact ionization in an oxide this thick can also trap holes; their offset has the opposite sign and need not be equal at the two stress voltages, and it is not modelled here. They also contain defects that cause early failures, which none of the three intrinsic laws describes. For a rough activation energy of 0.8 eV, a temperature error of 5 K changes \(\ln t\) by 0.26. This is less than the power-law and reciprocal biases found above, but more than the bias that the computed varying offset gives the exponential law. That ranking depends on the gate. Power transistors usually have n-type polysilicon gates; with \(\Phi\approx4.1\) eV and depletion of the gate neglected, the same model gives \(\delta=0.66\) V at use and 0.91 V at mid-window, and biases of 0.12 and 0.51. The power-law bias is then smaller than both the temperature error and the sampling scatter.

The choice of law matters far more than the offset. From the same life and slope at mid-window, the true lives at 20 V are \(10^{11.7}\), \(10^{16.0}\) and \(10^{23.6}\) s for the exponential, power and reciprocal laws. Immunity to an unknown offset makes the exponential convenient to extrapolate in gate voltage; it is no evidence that the oxide obeys it.
